# How do I infer a sextic bending potential from five levels, and where do the Bethe roots go?

## Question

I model the doubly degenerate bend of a CO₂-type molecule as a linear O–C–O chain with a fixed axis and no stretching. The coordinate is the displacement of the carbon atom from the line joining the oxygen atoms, with polar coordinates $(\rho,\theta)$ in the plane normal to the axis. I take the constant reduced mass $\mu=2m_Om_C/(2m_O+m_C)$, with $m_C$ = 12 amu and $m_O$ = 16 amu.

Energies are in units of $\varepsilon=hc\times1\ \mathrm{cm^{-1}}$, and $x=\rho/\rho_0$ with $\rho_0=\hbar/\sqrt{2\mu\varepsilon}$. The Hamiltonian in the plane is

$$H=-\nabla^2+V,\qquad V=\left[b^2-(2N+4)a\right]x^2+2ab\,x^4+a^2x^6 .$$

The pure numbers $a>0$ and $b>0$ are unknown, and the integer $N$ is assumed to be 4. A state has the angular factor $e^{\pm il\theta}$ with $l\ge0$, has $k$ radial nodes, and is labelled $(v,l)$ with $v=2k+l$.

My term values $T_{v,l}=E_{v,l}-E_{0,0}$ are made up for the exercise and rounded to two decimals. Each has an independent error of zero mean and standard deviation $\sigma$ = 0.02 cm⁻¹.

| $(v,l)$ | $T_{v,l}$ in cm⁻¹ |
|---|---|
| (2,2) | 1335.94 |
| (2,0) | 1337.23 |
| (4,4) | 2676.90 |
| (4,2) | 2680.69 |
| (4,0) | 2681.91 |

How do the zeros of the eigenfunctions fix these levels, and how do they become Laguerre zeros when $b^2\gg a$? And how do I get $a$ and $b$, with error bars?

## Answer

Each of your six levels, the ground state included, is fixed by the zeros of a polynomial of degree at most two. Two gaps in your table give $a$ and $b$ in closed form, and the equations for the zeros also supply the derivatives needed to fit all five data.

### 1. The equations for the zeros

Write the wavefunction as $x^{-1/2}\psi(x)\,e^{\pm il\theta}$, regular at the origin and square integrable. With $p=l+\tfrac12$ the radial equation is

$$-\psi''+\left[\frac{p(p-1)}{x^2}+V\right]\psi=E\psi .$$

For $l=N,N-2,\dots$ the number $n=(N-l)/2$ is a non-negative integer, and $2N+4=4n+2p+3$. For these $l$, try

$$\psi=x^p\,P(x^2)\,e^{-ax^4/4-bx^2/2},\qquad P(z)=\prod_{i=1}^n(z-z_i). \tag{1}$$

The factor $f=x^pe^{-ax^4/4-bx^2/2}$ has $f'/f=p/x-ax^3-bx$, so

$$\frac{f''}{f}=\frac{p(p-1)}{x^2}+a^2x^6+2abx^4+\left[b^2-(2p+3)a\right]x^2-b(2p+1).$$

Subtracting this from the bracket in the radial equation leaves $b(2p+1)-4nax^2$. In the variable $z=x^2$ the equation becomes

$$\mathcal LP\equiv-4zP''+(4az^2+4bz-4p-2)P'+\left[b(2p+1)-4naz\right]P=EP. \tag{2}$$

The terms in $z^{n+1}$ cancel, so $\mathcal L$ maps the polynomials of degree at most $n$ into themselves.

A solution has no zero at $z=0$, because a lowest power $z^m$ with $m\ge1$ would leave the uncancelled term $-4m(m+l)z^{m-1}$. Every other point is an ordinary point of (2), where a double zero would force $P\equiv0$. The zeros are therefore simple, and at each of them

$$\frac{P''(z_i)}{P'(z_i)}=\sum_{j\ne i}\frac{2}{z_i-z_j}.$$

Setting $z=z_i$ in (2) and dividing by $-4z_iP'(z_i)$ gives the **Bethe-ansatz equations**

$$\boxed{\;\sum_{j\ne i}\frac{2}{z_i-z_j}+\frac{p+\frac12}{z_i}-az_i-b=0\;}\qquad i=1,\dots,n. \tag{3}$$

Conversely, if (3) holds, $\mathcal LP$ has degree at most $n$ and vanishes at all $n$ zeros of $P$, so it is a multiple of $P$. The coefficient of $z^n$ gives the multiple:

$$\boxed{\;E=b(4n+2p+1)+4a\sum_iz_i\;} \tag{4}$$

Here $4n+2p+1=2N+2$ is the same for all the allowed $l$.

### 2. Which solution is which level

For real roots, (3) says that the gradient of

$$W=\sum_i\left[\tfrac12az_i^2+bz_i-\left(p+\tfrac12\right)\ln|z_i|\right]-2\sum_{i<j}\ln|z_i-z_j|$$

vanishes. The Hessian $K$ of $W$ is positive definite, since for any real vector $\xi\ne0$

$$\xi^TK\xi=\sum_i\left[a+\frac{p+\frac12}{z_i^2}\right]\xi_i^2+2\sum_{i<j}\frac{(\xi_i-\xi_j)^2}{(z_i-z_j)^2}>0 .$$

Order the roots and require $k$ of them to be positive and $n-k$ negative. This defines a convex region, and $W\to+\infty$ on its boundary and, because $a>0$, at infinity. The strictly convex function $W$ thus has one stationary point in the region, its minimum.

Each positive root gives a node at $x=\sqrt{z_i}$, and a negative root gives none. By Sturm's oscillation theorem, **the solution with $k$ positive and $n-k$ negative roots is the $k$-th radial level**, counted from $k=0$. The choices $k=0,\dots,n$ give $n+1$ eigenvectors of $\mathcal L$ in a space of dimension $n+1$, so there are no further solutions, real or complex.

### 3. The near-harmonic limit

Put $y_i=bz_i$ and $g=a/b^2$. Equations (3) and (4) become

$$\sum_{j\ne i}\frac{2}{y_i-y_j}+\frac{l+1}{y_i}-1-gy_i=0,\qquad \frac Eb=2N+2+4g\sum_iy_i. \tag{5}$$

For $g\to0$, look for $k$ roots that stay finite and $n-k$ distant roots of the form $y_j=-1/g+\sqrt{2/g}\,\eta_j$. The terms that couple the two groups are then of order $g$.

- The finite roots obey $\sum_{j\ne i}2/(y_i-y_j)+(l+1)/y_i=1$ in the limit. This is Laguerre's equation $yL''+(l+1-y)L'+kL=0$ evaluated at the zeros of $L$, so they tend to the zeros $\lambda_i$ of $L_k^{(l)}$.
- The equations of the distant roots, divided by $\sqrt{2g}$, tend to $\sum_{j\ne i}1/(\eta_i-\eta_j)=\eta_i$. This is Hermite's equation evaluated at the zeros of $H_{n-k}$, which $\eta_j$ denotes from here on.

Both limiting systems have definite Jacobians, by the same sum of squares as for $K$. The implicit function theorem continues them to small $g>0$, and section 2 identifies the result as the $k$-th level.

For a distant root, the term $(l+1)/y_j$ and the coupling to the $k$ finite roots add up to $-g(v+1)+O(g^{3/2})$. A common shift of the distant roots absorbs the leading part:

$$y_i=\lambda_i+O(g),\qquad y_j=-\frac1g+\sqrt{\frac2g}\,\eta_j-(v+1)+O(\sqrt g). \tag{6}$$

The Laguerre zeros sum to $k(k+l)$, the Hermite zeros sum to zero, and $n-k=(N-v)/2$. Hence

$$E=2b(v+1)+\frac ab\left[v^2-l^2-2(N-v)(v+1)\right]+O(bg^2). \tag{7}$$

The remainder contains no half-integer power of $g$, because $E/b$ is a simple eigenvalue of a matrix linear in $g$, namely $\mathcal L/b$ acting on polynomials in $y$. Each distant root lowers the energy by $4b$ at leading order, which produces the harmonic ladder. The splitting of levels with equal $v$ measures $a/b$.

### 4. Two gaps give both parameters

Now set $N=4$. For $l=4$ there is no root, and $E_{4,4}=10b$. For $l=2$ there is one, and (3) reads

$$az^2+bz-3=0 .$$

The negative solution $z_-$ belongs to the level (2,2) and the positive solution $z_+$ to (4,2). By (4), two gaps measure these roots:

$$s\equiv T_{4,2}-T_{4,4}=4az_+,\qquad d\equiv T_{4,4}-T_{2,2}=-4az_- .$$

Since $z_++z_-=-b/a$ and $z_+z_-=-3/a$,

$$\boxed{\;a=\frac{sd}{48},\qquad b=\frac{d-s}{4}\;} \tag{8}$$

Positive parameters exist, and are unique, if and only if $d>s>0$. Your data give $s$ = 3.79 and $d$ = 1340.96, which meet this condition.

Both gaps contain $T_{4,4}$, so their errors are correlated. In terms of the independent errors of the data, to first order,

$$\delta a=\frac{d\,\delta T_{4,2}-(d-s)\,\delta T_{4,4}-s\,\delta T_{2,2}}{48},\qquad \delta b=\frac{2\,\delta T_{4,4}-\delta T_{2,2}-\delta T_{4,2}}{4}.$$

Adding the variances gives

$$\sigma_a=\frac{\sigma}{48}\sqrt{d^2+(d-s)^2+s^2},\qquad \sigma_b=\frac{\sqrt6}{4}\,\sigma . \tag{9}$$

The first estimate is therefore $a$ = 105.88 ± 0.79 and $b$ = 334.293 ± 0.012.

For $s\ll d$, (9) reduces to $\sigma_a/a\approx\sqrt2\,\sigma/s$ and $\sigma_b/b\approx\sqrt6\,\sigma/d$. The small gap thus sets the relative error of $a$, which is 0.0075, and the large gap sets that of $b$, which is 3.7 × 10⁻⁵.

### 5. Using all five data

The levels with $l=0$ have $n=2$. Insert $P=z^2-Sz+\Pi$ into (2) and compare powers of $z$:

$$E=10b+4aS,\qquad 8a\Pi=(E-6b)S-16,\qquad (E-2b)\Pi=4S .$$

Eliminating $S$ and $\Pi$ leaves

$$(E-2b)(E-6b)(E-10b)=64a(E-2b)+32a(E-10b). \tag{10}$$

Its solutions in ascending order are $E_{0,0}$, $E_{2,0}$ and $E_{4,0}$. Each fixes $S$ and $\Pi$, and with them the two Bethe roots.

To find how a level responds to the parameters, differentiate $\nabla W=0$ with respect to $b$ at fixed $a$. This gives $K\,\partial\mathbf z/\partial b=-\mathbf 1$, where $\mathbf z$ is the column of roots and $\mathbf 1$ a column of ones. Then (4) yields

$$\frac{\partial E}{\partial b}=2N+2-4a\,\mathbf 1^TK^{-1}\mathbf 1,\qquad \frac{\partial E}{\partial a}=\frac1{2a}\left(E-b\,\frac{\partial E}{\partial b}\right). \tag{11}$$

The second relation holds because, by (5), $E$ is $b$ times a function of $a/b^2$. For $n=0$ the term with $K$ is absent.

Let $J$ be the $5\times2$ matrix of derivatives of the term values with respect to $(a,b)$, and $r$ the column of data minus model values, both taken at the first estimate. The correction $\Delta$ that minimises $|r-J\Delta|^2$ is

$$\Delta=(J^TJ)^{-1}J^Tr .$$

A column $e$ of data errors changes the corrected parameters by $(J^TJ)^{-1}J^Te$. Independent errors of equal variance have $\langle ee^T\rangle$ equal to $\sigma^2$ times the unit matrix, so the covariance matrix of the parameters is

$$C=\sigma^2(J^TJ)^{-1}. \tag{12}$$

The last column below is recomputed from (3) and (4) with the corrected parameters.

| $(v,l)$ | $\partial T/\partial a$ | $\partial T/\partial b$ | residual before, cm⁻¹ | residual after, cm⁻¹ |
|---|---|---|---|---|
| (2,2) | -0.0118 | 4.004 | 0.026 | -0.010 |
| (2,0) | 0.0003 | 4.000 | 0.046 | 0.019 |
| (4,4) | 0.0239 | 7.992 | 0.026 | -0.009 |
| (4,2) | 0.0596 | 7.981 | 0.026 | 0.019 |
| (4,0) | 0.0715 | 7.977 | -0.017 | -0.015 |

The fit gives

> $a$ = 105.09 ± 0.36, $b$ = 334.2992 ± 0.0024, with correlation coefficient -0.82.

Repeating the step with the same $J$ moves each parameter by less than a hundredth of its standard deviation. Compared with (9), the errors are smaller by factors of 2.2 for $a$ and 5.2 for $b$. The correlation is negative because the two columns of $J$ have a positive scalar product: an increase in $a$ can be partly offset by a decrease in $b$.

If the model holds, the final residuals are, to first order, the projection of $e$ onto the three directions orthogonal to the columns of $J$. The expected value of $\chi^2=\sum r^2/\sigma^2$ is then 3. Your data give 2.8, so they are consistent with the model at the stated $\sigma$.

### 6. The inferred potential and its roots

A derived quantity $Q(a,b)$ has the variance $\nabla Q^TC\,\nabla Q$ to first order, with the gradient taken in $(a,b)$.

The quadratic term of $V$ defines the harmonic wavenumber $\omega=2\sqrt{b^2-12a}$, whose gradient is $(-24/\omega,\ 4b/\omega)$. This gives $\omega$ = 664.815 ± 0.017 cm⁻¹. All three coefficients of $V$ are positive, so its single minimum is at the linear geometry.

The ratio $1/g=b^2/a$ has the gradient $(-b^2/a^2,\ 2b/a)$ and equals 1063.4 ± 3.7. The data therefore place the model in the regime $b^2\gg a$ of section 3. At the central values of the fit, the scaled roots are:

| $(v,l)$ | $k$ | $n-k$ | roots $y_i$ of (5) | limiting form (6) |
|---|---|---|---|---|
| (0,0) | 0 | 2 | -1096.98, -1031.79 | -1096.99, -1031.77 |
| (2,0) | 1 | 1 | -1066.37, 1.0009 | -1066.38, 1 |
| (4,0) | 2 | 0 | 0.5848, 3.4040 | 0.5858, 3.4142 |
| (2,2) | 0 | 1 | -1066.38 | -1066.38 |
| (4,2) | 1 | 0 | 2.9916 | 3 |

The positive roots lie within one percent of the Laguerre zeros, which do not depend on the parameters. The negative roots lie near $-1/g$ and inherit its uncertainty at leading order.

The masses enter through $\rho_0$ = 139.0 pm, which converts a positive root into the radius $\rho_0\sqrt{z_i}$ of a nodal circle. In this model, with the assumed $N$, the state (4,2) has its node at 13.1 pm, and the state (4,0) has its two nodes at 5.81 pm and 14.0 pm.